Two-colour two-photon photoemission: lifetime from a cross-correlation trace

PROBLEM

A pump pulse fills the n = 1 image-potential state of a model Cu(111) surface, and a probe pulse of another colour emits the electron from it. The population lifetime is assumed to be T₁ = 18 fs. Both pulses are Gaussian, with an intensity full width at half maximum of 60 fs. The delay τ is positive when the probe arrives after the pump.

(a) Derive the signal S(τ).
(b) Find its centroid and its rms width.
(c) Find the delay at which it is largest.
(d) A second model trace, made with the same pulses, has an unknown lifetime Tₓ and an unknown delay zero x₀. On the delay-stage scale x = x₀ + τ its centroid is x_c = 112 fs. Its rms width is σₓ = 41 fs, with an uncertainty of 0.5 fs. Find Tₓ and x₀.

Premises: The populations obey rate equations, so coherence between the two excitation steps is left out. Both pulses are weak enough that depletion of the initial state by the pump and of the n = 1 state by the probe can be left out. The colours do not exchange roles, and the background has been subtracted.

SOLUTION

(a) The signal

Write each intensity profile as a Gaussian of unit area, in fs⁻¹:

g_j(t) = exp[−t²/(2s_j²)] / (√(2π) s_j), with j = pump or probe.

The half-maximum condition gives s_j = FWHM/(2√(2 ln 2)) = 25.5 fs for each pulse.

Let a be the mean number of electrons that one pump pulse lifts into the state. The population n then follows

dn/dt = a g_pump(t) − n/T₁,

and with an empty state before the pulse

n(t) = a ∫₀^∞ du exp(−u/T₁) g_pump(t − u).

The probe emits electrons at the rate b g_probe(t − τ) n(t), where b is a dimensionless emission strength. Integrating over t gives the signal per pulse pair. The t-integral of the two Gaussians is again a Gaussian, and its variance is the sum of theirs:

S(τ) = ab ∫₀^∞ du exp(−u/T₁) G(τ − u),
G(t) = exp[−t²/(2s²)] / (√(2π) s),
s² = s_pump² + s_probe².

Now complete the square in the exponent:

−u/T₁ − (τ − u)²/(2s²) = −(u − τ + s²/T₁)²/(2s²) + s²/(2T₁²) − τ/T₁.

The remaining integral over u > 0 is half a complementary error function:

S(τ) = (ab/2) exp[s²/(2T₁²) − τ/T₁] erfc[(s²/T₁ − τ)/(√2 s)].

Both arguments are dimensionless, and so is S. For the given pulses s² = 1298 fs² and s = 36.0 fs.

(b) Centroid and rms width

The area under S(τ) is abT₁, because G has unit area. Divided by this area, S(τ) is the probability density of a sum of two independent times:

• an exponentially distributed time u, with mean T₁ and variance T₁²;
• a Gaussian time, with mean 0 and variance s².

Means add, and so do variances:

centroid = T₁ = 18 fs,
σ² = s² + T₁² = 1298 fs² + 324 fs² = 1622 fs²,
σ = 40.3 fs.

The lifetime thus raises the rms width from 36.0 fs to 40.3 fs, while it moves the centroid by the full 18 fs.

(c) Maximum

Differentiating the result of (a) gives

dS/dτ = ab G(τ) − S/T₁.

With z = (s²/T₁ − τ)/(√2 s), the signal reads S = (ab/2) exp[z² − τ²/(2s²)] erfc(z). The slope is therefore zero when

exp(z²) erfc(z) = √(2/π) T₁/s = 0.399.

The left side equals (2/√π) ∫₀^∞ dv exp(−v² − 2zv), which falls steadily from infinity to zero as z grows. There is one root, and the slope changes there from positive to negative as τ increases. Numerically z = 1.11, so

τ_max = s²/T₁ − √2 s z = 15.4 fs.

At this delay S = ab T₁ G(τ_max) = 0.182 ab. The maximum comes earlier than the centroid, so taking τ_max for the lifetime would give too small a value here.

(d) Unknown lifetime and delay zero

The rms width does not depend on x₀, so it yields the lifetime first:

Tₓ = √(σₓ² − s²) = √(1681 fs² − 1298 fs²) = 19.6 fs.

The centroid lies at x_c = x₀ + Tₓ, hence

x₀ = x_c − Tₓ = 112 fs − 19.6 fs = 92.4 fs.

With s held fixed, dTₓ/dσₓ = σₓ/Tₓ. To first order the uncertainty of the lifetime is

δTₓ = (σₓ/Tₓ) δσₓ = (41 fs / 19.6 fs) × 0.5 fs = 1.0 fs.

The factor σₓ/Tₓ exceeds 1, so the width error is magnified. With x_c held fixed, x₀ shifts by the same amount in the opposite direction.

ANSWERS

(a) S(τ) as derived above, with s = 36.0 fs
(b) centroid 18 fs, rms width 40.3 fs
(c) τ_max = 15.4 fs
(d) Tₓ = 19.6 fs with uncertainty 1.0 fs; x₀ = 92.4 fs